Inversion symmetry of hydrogenic momentum wave functions: nodes and moments, part 2

We study the momentum wave function φ(𝐩) of a one-electron ion, H = p²/2 − Z/r (no relativity, no spin, fixed point nucleus), in atomic units, and ask what the inversion p → p0²/p implies for its nodes and moments. Bound energies are E = −p0²/2, with p0 = Z/n in shell n. For ψ = R(r) Y_lm(r̂),

φ(𝐩) = (−i)^l F(p) Y_lm(p̂),  F(p) = √(2/π) ∫ R(r) j_l(pr) r² dr.  (1)

F is real, ∫F²p²dp = 1 and M(k) = ⟨(p/p0)^k⟩. For 1s and 2s,

F_1s(p) = √(32/π) p0^(5/2)/(p² + p0²)².  (2)

M_1s(k) = (32/π)(1/12) Γ((3+k)/2) Γ((5−k)/2) = (8/3π) Γ((3+k)/2) Γ((5−k)/2),  −3 < k < 5.  (3)

F_2s(p) = 8√(2/π) p0^(5/2) (p² − p0²)/(p² + p0²)³.  (5)

The Schrödinger equation is

D(p) φ(𝐩) = (Z/π²) K[φ](𝐩),  D = p² + p0²,  K[φ](𝐩) = ∫ φ(𝐩′) |𝐩−𝐩′|⁻² d³p′.  (6)

For an inversion 𝐩̄ = b²𝐩/p² define

φ̃(𝐩) = (b/p)⁴ φ(𝐩̄)  (9)

Then K[φ](𝐩̄) = (p/b)² K[φ̃](𝐩) for any b. For b = p0, φ̃ also solves (6), with the same Z and energy. With N = n − l − 1,

F_nl(p0²/p) = (−1)^N (p/p0)⁴ F_nl(p).  (18)

Momentum space is mapped on the unit sphere ξ = (𝛏, ξ4) in four dimensions by 𝛏 = 2p0𝐩/D, ξ4 = x = cos χ, |𝛏| = sin χ:

t ≡ p/p0 = √[(1−x)/(1+x)] = tan(χ/2),  D = 2p0²/(1+x).  (13)

Ψ = D²φ, with ∫|Ψ|²dΩ₃ = 16p0⁵, is a harmonic (a homogeneous polynomial with zero Laplacian) of degree n−1. Harmonics of different degree are orthogonal. On the sphere, any polynomial of degree at most k is a sum of harmonics of degree at most k; likewise in three dimensions.

The program tests 18 states: n ≤ 5 at Z = 1, and n = 3 at Z = 3. Its kernel covariance ratio is K[g](p̄)/{(p/b)²K[g̃](p)} for a test function g, with b printed as p0; screening adds μ² to |𝐩−𝐩′|².

## 8. Nodes

The form of Ψ for definite l, m follows from polynomial algebra. Write the homogeneous polynomial of degree n−1 as Σ_j ξ4^j P_(n−1−j)(𝛏). In three dimensions each P_d is a sum of terms |𝛏|^(d−l′)·|𝛏|^(l′)Y_l′m′ with d − l′ even and non-negative. Keeping l′ = l, m′ = m, and setting d − l = N − j and |𝛏|² = 1 − x²,

Ψ_nlm = sin^l χ · q(x) · Y_lm(p̂),  q(x) = Σ a_j x^j (1−x²)^((N−j)/2),  N − j even, 0 ≤ j ≤ N.  (19)

So l ≤ n−1, q is a polynomial of degree at most N, and it contains only powers with the parity of N, which is (18) once more. Since F is real, q can be taken real.

Let s(x) be any polynomial of degree below N. The function sin^lχ s(x)Y_lm is a polynomial in ξ of degree below n−1, because |𝛏|^l Y_lm is a polynomial of degree l. It is a sum of harmonics of lower degree and so orthogonal to Ψ_nlm. With dΩ₃ = sin²χ dχ dΩ and sin χ dχ = −dx,

∫ q(x) s(x) (1−x²)^(l+1/2) dx = 0 over −1 < x < 1, for deg s < N.  (20)

If q had degree below N it would be orthogonal to itself and vanish, so its degree is exactly N. Conversely the polynomial of degree N fixed by (20) through Gram–Schmidt orthogonalisation makes sin^lχ qY_lm a polynomial of degree at most n−1 that is orthogonal to all lower harmonics, so each l from 0 to n−1 occurs. The orthogonal polynomials of this weight are the Gegenbauer polynomials C_N^(l+1).

The zeros are counted as follows. Suppose q changes sign at the points x_1, …, x_ν inside (−1, 1) with ν < N. Take s = Π(x − x_i). The product qs keeps one sign in the interval and is not identically zero, the weight is positive, and so the integral (20) cannot vanish. This contradiction gives ν ≥ N, and a polynomial of degree N has no more than N zeros. All N zeros are real, simple and strictly inside the interval. In particular q(±1) ≠ 0.

From Ψ = D²φ, F ∝ sin^lχ q(x)/D² with sin χ = 2p0p/D, which is positive for 0 < p < ∞. The nodes of F there are the zeros of q. Order them x_1 > x_2 > … > x_N, so that p_j = p0√[(1−x_j)/(1+x_j)] increases with j. The parity of q makes the set symmetric, and a reflection reverses the order: x_(N+1−j) = −x_j. Then

p_j p_(N+1−j) = p0² √[(1−x_j)/(1+x_j)] √[(1+x_j)/(1−x_j)] = p0².  (21)

For even N the nodes form N/2 pairs, one member below p0 and one above. For odd N there are (N−1)/2 pairs and a middle node with j = (N+1)/2, for which (21) reads p_j² = p0². In both cases the product of all nodes is p0^N. Because q(±1) ≠ 0, the ends behave as

F ∝ p^l for p → 0,  F ∝ p^(−l−4) for p → ∞,  (22)

and these two are partners under (18): p̄^l (p0/p)⁴ ∝ p^(−l−4).

Two families can be written out. For l = 0 the weight is √(1−x²)dx = sin²χ dχ in magnitude. The functions U_N(cos χ) = sin((N+1)χ)/sin χ are polynomials of degree N in x, by the recurrence sin((N+2)χ) + sin(Nχ) = 2cos χ sin((N+1)χ), and they are orthogonal under this weight because ∫sin(nχ)sin(n′χ)dχ = 0 for n ≠ n′. So q = U_(n−1), the nodes are at χ = jπ/n, and

p_j = p0 tan(jπ/2n),  j = 1, …, n−1.  (23)

The pairing is tan(θ)tan(π/2 − θ) = 1. The norm ∫|Ψ|²dΩ₃ = c²∫sin²(nχ)dχ = c²π/2 = 16p0⁵ gives c = √(32/π)p0^(5/2), which reproduces (2) for n = 1 and, with U_1 = 2x, the magnitude of (5) for n = 2.

For N = 2, q = x² − a_2 with a_2 the mean of x² under the weight w = (1−x²)^(l+1/2). Since x w = −d[(1−x²)^(l+3/2)]/dx /(2l+3), integration by parts gives ∫x²w = ∫(1−x²)w/(2l+3), so a_2 = (1 − a_2)/(2l+3) and

x = ±1/√(2l+4).  (24)

Check: for 3s, (24) gives x = ±1/2, χ = π/3 and 2π/3, in agreement with (23). As l grows the two nodes close in on p0.

For its 18 states the program asserts that the numerator of the transformed function has N real, positive, distinct roots in p², that they obey (21), that they match the zeros of the Gegenbauer polynomials through (13), and that the logarithmic slopes at the two ends are l and −l−4. It also compares F with the normalised closed form

F = (−1)^N √[2n N!/π(n+l)!] 2^(2l+2) l! p0^(−3/2) t^l (1+t²)^(−l−2) C_N^(l+1)(x),

where R > 0 near the nucleus fixes the overall sign. The magnitude of the constant is derived above for l = 0 only; for l > 0 it rests on that numerical comparison, and no argument in these notes uses it.

The pairing has a classical counterpart. At the two apsides of a Kepler orbit with angular momentum L the momentum is transverse, p = L/r, and energy conservation reads p²/2 − Zp/L = −p0²/2. The quadratic p² − 2Zp/L + p0² = 0 has roots with product p0². The smallest and largest momenta of the orbit are a reciprocal pair.

## 9. Moments

Let f be any function of p = |𝐩| for which ⟨f⟩ = ∫F²f p²dp converges. Substitute p = p0²/q, with |dp| = p0²dq/q² and p² = p0⁴/q², and use F(p0²/q)² = (q/p0)⁸F(q)², in which the sign has dropped out:

⟨f(p)⟩ = ∫ (q/p0)⁸ F(q)² f(p0²/q) (p0⁶/q⁴) dq = ∫ F(q)² (q/p0)² f(p0²/q) q² dq.

Renaming q as p,

⟨f(p)⟩ = ⟨(p/p0)² f(p0²/p)⟩.  (25)

For f = p^k the right side is p0^(2k−2)⟨p^(2−k)⟩:

⟨p^k⟩ = p0^(2k−2) ⟨p^(2−k)⟩,  M(k) = M(2−k).  (26)

By (22) the integrand F²p^(k+2) goes as p^(2l+k+2) at the origin and p^(k−2l−6) at infinity, so the moment exists for −2l−3 < k < 2l+5. The window is centred on k = 1, and both sides of (26) diverge together at its edges. For l = 0 it is the window of (3). In a superposition within one shell, the angular integral of a radial f removes the cross terms between different l, m, and there is one state per l, m. So ⟨f⟩ is a weighted sum of single-state averages with a common p0, and (25) and (26) hold for any state of the shell, in the window of the lowest l present.

The sphere shows why the centre is k = 1 and not k = 0. With φ = Ψ/D², d³p = (D/2p0)³dΩ₃ and (13),

|φ|² d³p = |Ψ|² dΩ₃/(8p0³D) = (1 + x) |Ψ|² dΩ₃/16p0⁵.  (27)

Denote by ⟪·⟫ the average with the normalised weight |Ψ|²dΩ₃/16p0⁵, which for definite l is even in x. The momentum probability is this even weight tilted by 1 + x toward the slow pole, and

M(k) = ⟪(1+x) t^k⟫ = ⟪(1−x)^(k/2) (1+x)^(1−k/2)⟫.  (28)

The exchange x → −x turns k/2 into 1 − k/2. The tilt supplies the shift of the centre from 0 to 1.

The program evaluates the moments as sums of Beta integrals over the exact transform, separately for k and 2−k. It asserts (26) for k = 1.4, 2, 2.6, 3, 4, 4.5 and for 2l + 4.875, close to the upper edge, in all 18 states, and checks the Beta sums against quadrature for 4s and 4p.

Check on the limit of large n with l = n−1. Then q is constant, the even weight is (1−x²)^(n−1/2), which concentrates at x = 0, and (28) tends to 1 at fixed k. This is the circular orbit, on which p = p0 always.

## 10. Particular orders

**k = 3.** For the spherically averaged density F²/4π, the Compton profile at zero is the integral over the plane p_z = 0: J(0) = ∫(F²/4π)2πp dp = ½⟨1/p⟩. Equation (26) gives

⟨p³⟩ = p0⁴⟨1/p⟩ = 2p0⁴J(0).  (29)

From (28), M(−1) = ⟪(1+x)²/sin χ⟫. The odd term 2x averages to zero and 1 + x² = 2 − sin²χ, so M(−1) = 2⟪1/sin χ⟫ − ⟪sin χ⟫, and ⟪sin χ⟫ = M(1). For s states the even weight is (2/π)sin²(nχ)dχ. Using sin²(nχ) = (1 − cos 2nχ)/2 and

∫ sin χ cos 2nχ dχ = ½∫[sin((2n+1)χ) − sin((2n−1)χ)]dχ = 1/(2n+1) − 1/(2n−1) = −2/(4n²−1),

one finds M(1) = (1/π)[2 + 2/(4n²−1)]. The identity sin²(jχ) − sin²((j−1)χ) = sin((2j−1)χ) sin χ, summed from j = 1 to n, gives sin²(nχ)/sin χ = Σ sin((2j−1)χ), each term integrating to 2/(2j−1). Therefore

M_ns(1) = (2/π)·4n²/(4n²−1),  M_ns(3) = M_ns(−1) = (8/π) Σ_(j=1..n) 1/(2j−1) − M_ns(1).  (30)

Check at n = 1: M(1) = 8/3π and M(3) = 8/π − 8/3π = 16/3π, as in (3). For large n the sum grows like ½ ln n, so M(3) grows like (4/π) ln n. On the sphere, the even weight (2/π)sin²(nχ) averages over its oscillations to the constant 1/π, and the integral of 1/sin χ is cut off only within a distance of order 1/n from each pole.

**k = 4.** Here the fast side can be computed in position space, independently of the inversion. By Parseval ⟨p⁴⟩ = ∫|∇²ψ|²d³r, and −∇²ψ = 2(E + Z/r)ψ with no delta function at the origin because ψ is finite there. So

⟨p⁴⟩ = 4[E² + 2EZ⟨1/r⟩ + Z²⟨1/r²⟩].

The two averages follow from the Hellmann–Feynman theorem applied to the radial operator h = −½d²/dr² + l(l+1)/2r² − Z/r, with l treated as a real parameter. Put u = r^(l+1)e^(−ar)w(r) with E = −a²/2; the equation becomes rw″ + 2(l+1−ar)w′ + 2[Z − a(l+1)]w = 0, and for w = Σc_j r^j

(j+1)(j+2l+2) c_(j+1) = 2[a(j+l+1) − Z] c_j.

The series stops at degree N when a = Z/(N+l+1), for integer or non-integer l, so E = −Z²/2(N+l+1)². Differentiating E = ∫u h u dr at fixed norm, the terms from the variation of u sum to E times the variation of the norm, which is zero; the boundary term at the origin goes as r^(2l+1) and vanishes. Thus ∂E/∂Z = −Z/n² = −⟨1/r⟩, and at fixed N, ∂E/∂l = Z²/n³ = (l+½)⟨1/r²⟩. With E = −p0²/2 and Z = np0, the three terms are p0⁴/4, −p0⁴ and p0⁴ n/(l+½), so

⟨p⁴⟩ = p0⁴ [8n/(2l+1) − 3],  and by (26)  ⟨p⁻²⟩ = p0⁻² [8n/(2l+1) − 3].  (31)

The second formula can be tested without momentum space. The function 1/p² is the transform of 1/4πr, so ⟨p⁻²⟩ = ∬ψ∗(𝐫)ψ(𝐫′)/(4π|𝐫−𝐫′|) d³r d³r′. The multipole expansion 1/|𝐫−𝐫′| = Σ r_<^l r_>^(−l−1)P_l and the addition theorem reduce it to

⟨p⁻²⟩ = [2/(2l+1)] ∫dr R(r) r^(1−l) ∫_0^r dr′ R(r′) r′^(l+2),

the 2 counting the two orderings of r and r′. For 1s with Z = 1 the inner integral is 2[2 − e^(−r)(r²+2r+2)], and the whole is 8[2 − (6/16 + 4/8 + 2/4)] = 8·5/8 = 5, which is (31) at n = 1. The program does this double integral in exact arithmetic for all 18 states and asserts (31), the two radial averages, and the agreement of both position-space values with the momentum-space moments.

A second check uses the sphere. From (28), M(−2) = ⟪(1+x)²/(1−x)⟫, and (1+x)² = 4 − 4(1−x) + (1−x)² gives (1+x)²/(1−x) = 4/(1−x) − 3 − x. The even part of 1/(1−x) is 1/(1−x²), so M(−2) = 4⟪1/sin²χ⟫ − 3. For s states the identity above gives sin²(nχ)/sin²χ = Σ sin((2j−1)χ)/sin χ; each term equals 1 + 2cos 2χ + … + 2cos((2j−2)χ) and integrates to π. Then ⟪1/sin²χ⟫ = 2n and M = 8n − 3, as in (31). For l = n−1, (31) is (2n+3)/(2n−1), which tends to the circular-orbit value 1.

**k near 1.** The second derivative of ln M(k) is ⟨t^k ln²t⟩/M − (⟨t^k ln t⟩/M)², the variance of ln t under the positive weight t^kF²p²/M, which is strictly positive since p is not sharp. So ln M is strictly convex. Being symmetric about k = 1, it has its minimum there. Convexity with M(0) = M(2) = 1 gives M < 1 for 0 < k < 2, in particular ⟨p⟩ < p0, and M > 1 for k < 0 and for k > 2 inside the window. The vanishing slope at the minimum is ⟨p ln(p/p0)⟩ = 0, which also follows from (25): for f = t ln t the right side is t²·(1/t)·(−ln t) = −f. The program asserts positive second differences of ln M on a grid from k = −2 to 4 with the smallest value at k = 1, and the vanishing logarithmic average for 4s and 4p.

**A step function.** Take f = 1 for p < p0 and 0 otherwise. Then f(p0²/p) selects p > p0, and (25) becomes

Prob(p < p0) = ⟨p²; p > p0⟩/p0² = T_>/T,  (32)

where T = p0²/2 is the mean kinetic energy and T_> the part of it carried by momenta above p0. From (27) the probability is the average of 1 + x over the hemisphere x > 0, which for an even weight is ½ + ½⟪|x|⟫. It exceeds one half in every state of definite l: the electron is more often slower than p0, while the same fraction of the kinetic energy comes from the rarer fast part. For circular states of large n the fraction tends to one half.

## 11. Where the relations fail

Different shells have different p0, so the argument of entry 4 does not reach a superposition of shells, and an example shows that (26) can then fail for every radius. Take (1s + i·2s)/√2 with Z = 1. The cross terms in ⟨f⟩ are proportional to the real part of the relative phase, since F_1s and F_2s are real, and vanish. If (26) held with some radius b, k = 2 would force b² = ⟨p²⟩ = ½(1 + ¼) = 5/8. From (30), M_2s(3) = (8/π)(4/3) − (2/π)(16/15) = 128/15π. With p0 = ½ this gives ⟨p³⟩ = 16/15π and ⟨1/p⟩ = 256/15π for 2s, while both are 16/3π = 80/15π for 1s. The averages are ⟨p³⟩ = 48/15π and ⟨1/p⟩ = 168/15π, and

⟨p³⟩/(b⁴⟨1/p⟩) = (2/7)(64/25) = 128/175,

which is the printed 0.73143 where (26) would require 1. The program asserts that this ratio differs from 1.

The derivation used two structures: the kernel |𝐩−𝐩′|⁻² and the factor p² + p0². Screening or a finite nucleus changes the first. A relativistic kinetic energy changes the second, so (26) relates moments of the nonrelativistic wave function. For high moments the difference is not a small correction. The s1/2 and p1/2 functions of the Dirac equation with a point nucleus behave as r^(γ−1) near the origin, with γ = √(1 − Z²α²) < 1. Their momentum density then falls as p^(−4−2γ), and ⟨p^k⟩ converges at large p only for k < 1 + 2γ, which excludes k = 3 and k = 4. A finite nuclear mass changes neither form: with reduced mass μ_r, multiplying the equation by 2μ_r gives (6) with Z → μ_r Z and p0² = −2μ_r E, and everything holds for the relative momentum with p0 = μ_r Z/n. For positive energy the factor is p² − κ², and the inversion of radius κ gives p̄² − κ² = −κ²(p² − κ²)/p². The extra minus sign means that, formally, φ̃ solves the equation with Z → −Z, so the inversion is no symmetry of the continuum.

## 12. Worked example: hydrogen 4s and 4p

The level of theory is the nonrelativistic Schrödinger equation with Z = 1 and a fixed nucleus. Momenta are given as wave numbers p/ħ in Å⁻¹. Six digits are kept where an identity of this model is being checked. For the real atom the reduced mass lowers p0 by roughly one part in two thousand; since ⟨p^k⟩ scales as p0^k, ⟨p³⟩ and ⟨p⁴⟩ drop three and four times as much, so this effect alone leaves about three figures in the momenta and two to three in these moments; the ratios M(k), p_j/p0 and the probabilities do not depend on the mass. Relativity is a separate limitation for the high moments. By entry 8, F² → (32/π)n²p0⁵/p⁸ at large p, so the part of ⟨p⁴⟩ from p > 1/α (α the fine-structure constant), where the model fails, is (32/π)n²p0⁵α, about one per cent of the 4s value 29p0⁴. This is a share of the nonrelativistic moment and not an estimate of the relativistic correction. The values of ⟨p³⟩ and ⟨p⁴⟩ are to be read as quantities of the model (entry 11).

With a Bohr radius of 0.529177 Å, p0 = 0.2500 a.u. is 0.2500/0.529177 = 0.472432 Å⁻¹, and p0² = 0.223192 Å⁻². Results below are quoted from the unrounded output and can differ by one unit in the last digit from the product of the rounded factors shown. The mean kinetic energy in either state is ½(0.2500)² × 27.21139 eV = 0.850356 eV.

**Nodes of 4s** (N = 3). By (23) χ = π/4, π/2, 3π/4, so cos χ = 0.707107, 0, −0.707107, and p/p0 = tan(π/8), 1, tan(3π/8) = 0.414214, 1.000000, 2.414214. Multiplying by 0.472432 Å⁻¹ gives 0.195688, 0.472432 and 1.140551 Å⁻¹. The outer pair gives 0.195688 × 1.140551 = 0.223192 Å⁻², and the middle node is p0 itself.

**Nodes of 4p** (N = 2). By (24) cos χ = ±1/√6 = ±0.408248. Then p/p0 = √[(1 − 0.408248)/(1 + 0.408248)] = 0.648232 and its reciprocal 1.542659, that is 0.306245 and 0.728801 Å⁻¹, with product 0.223192 Å⁻². No node lies at p0. For both states the program also locates each node by root finding on the direct quadrature of (1) and asserts agreement.

**Scaled moments.** The windows are −3 < k < 5 for 4s and −5 < k < 7 for 4p. The printed pairs are

4s: M(2) = M(0) = 1, M(2.6) = M(−0.6) = 1.966174, M(3) = M(−1) = 3.621659, M(4) = M(−2) = 29,

4p: M(2) = M(0) = 1, M(2.6) = M(−0.6) = 1.580503, M(3) = M(−1) = 2.328209, M(4) = M(−2) = 7.666667.

Equation (31) gives 32 − 3 = 29 and 32/3 − 3 = 23/3. For 4s, (30) gives M(1) = 128/63π, the printed 0.646725, and M(3) = (8/π)(176/105) − 128/63π = 512/45π, the printed 3.621659. The minima M(1) = 0.646725 and 0.724332 correspond to ⟨p⟩ = 0.646725 × 0.472432 = 0.305533 Å⁻¹ for 4s and 0.342197 Å⁻¹ for 4p, both below p0.

**Compton peak and third moment.** For 4s, ⟨1/p⟩ = 3.621659/0.472432 = 7.6660 Å and J(0) = 3.8330 Å. Equation (29) predicts ⟨p³⟩ = 0.223192² × 7.665998 = 0.38188 Å⁻³, against the printed 0.381878 Å⁻³. For 4p, ⟨1/p⟩ = 4.928142 Å, J(0) = 2.464071 Å, and 0.223192² × 4.928142 = 0.24549 Å⁻³ against 0.245493 Å⁻³. The program asserts that ⟨p³⟩/2p0⁴ equals a two-dimensional Cartesian quadrature of the averaged density over the plane p_z = 0.

**Fourth and inverse second moments**, both printed from position space. For 4s, ⟨p⁴⟩ = 29 × 0.223192² = 1.4446 Å⁻⁴ and ⟨p⁻²⟩ = 29/0.223192 = 129.93 Å². For 4p, ⟨p⁴⟩ = 0.3819 Å⁻⁴ and ⟨p⁻²⟩ = 7.666667/0.223192 = 34.35 Å². The expansion √(c⁴ + p²c²) = c² + p²/2 − p⁴/8c² + … with c = 1/α gives the mass-velocity term −α²⟨p⁴⟩/8 at first order in α². It can be had from the slow-electron moment as −α²p0⁶⟨p⁻²⟩/8. For 4s, −(0.00729735²/8) × 29 × 0.2500⁴ × 27.21139 eV = −2.05 × 10⁻⁵ eV, and for 4p −5.42 × 10⁻⁶ eV. This is one of several terms of order α² and not a level shift by itself.

**Kinetic partition.** For 4s, Prob(p < p0) = 0.823362, and (32) gives T_> = 0.823362 × 0.850356 = 0.700151 eV. For 4p, 0.791026 × 0.850356 = 0.672654 eV. The two sides are computed by separate quadratures and asserted equal. The 4s probability can be had by hand: ½⟪|x|⟫ = (2/π)∫cos χ sin²4χ dχ over 0 to π/2, with ∫cos χ cos 8χ dχ = ½(1/9 − 1/7) = −1/63, so the integral is ½(1 + 1/63) = 32/63 and the probability is ½ + 64/63π.

The output shows a coincidence here: for 4s the probability equals ½ + ½M(1) = ½ + 0.646725/2, while for 4p it does not, since ½ + 0.724332/2 is well above 0.791026. The reason is a further symmetry of the s-state weight for even n. On the half range 0 < χ < π/2 the replacement χ → π/2 − χ leaves sin²(nχ) unchanged when n is even and exchanges cos χ with sin χ, so ⟪|x|⟫ = ⟪sin χ⟫ = M(1). The 4p weight, sin⁴χ (cos²χ − 1/6)², vanishes at χ = 0 but not at χ = π/2, so it lacks this symmetry, and the printed numbers show that the equality fails there. For s states of any n, ∫cos χ cos 2nχ dχ = (−1)^(n+1)/(4n²−1) over 0 to π/2, so ⟪|x|⟫ = (2/π)[1 + (−1)^n/(4n²−1)], which equals M(1) of (30) for even n and lies below it for odd n.

Table of computed values

```
Bohr radius 0.529177 A; hartree 27.21139 eV; alpha 0.00729735
kernel covariance ratio (p0=0.7, p=1.3 a.u.): Coulomb 1.0000000000
  screened mu=0.5 a.u.: 0.72617
(1s+i2s): <p^3>/(<p^2>^2 <1/p>) = 0.73143
H, Z=1, n=4: p0 = 0.2500 a.u. = 0.472432 1/A; p0^2 = 0.223192 1/A^2
kinetic energy p0^2/2 = 0.850356 eV
--- 4s: N = 3, moment window -3 < k < 5
 cos chi at nodes: 0.707107 0.000000 -0.707107
 nodes p/p0: 0.414214 1.000000 2.414214
 nodes (1/A): 0.195688 0.472432 1.140551
 first*last node = 0.223192 1/A^2
 M(2) = 1.000000, M(0) = 1.000000
 M(2.6) = 1.966174, M(-0.6) = 1.966174
 M(3) = 3.621659, M(-1) = 3.621659
 M(4) = 29.000000, M(-2) = 29.000000
 M(1) = 0.646725; <p> = 0.305533 1/A
 <p^3> = 0.381878 1/A^3; <1/p> = 7.665998 A
 J(0) = 3.832999 A
 <p^4> = 1.444620 1/A^4; <p^-2> = 129.9332 A^2
 Prob(p<p0) = 0.823362; kinetic energy from p>p0 = 0.700151 eV
 -alpha^2<p^4>/8 = -2.0519e-05 eV
--- 4p: N = 2, moment window -5 < k < 7
 cos chi at nodes: 0.408248 -0.408248
 nodes p/p0: 0.648232 1.542659
 nodes (1/A): 0.306245 0.728801
 first*last node = 0.223192 1/A^2
 M(2) = 1.000000, M(0) = 1.000000
 M(2.6) = 1.580503, M(-0.6) = 1.580503
 M(3) = 2.328209, M(-1) = 2.328209
 M(4) = 7.666667, M(-2) = 7.666667
 M(1) = 0.724332; <p> = 0.342197 1/A
 <p^3> = 0.245493 1/A^3; <1/p> = 4.928142 A
 J(0) = 2.464071 A
 <p^4> = 0.381911 1/A^4; <p^-2> = 34.3502 A^2
 Prob(p<p0) = 0.791026; kinetic energy from p>p0 = 0.672654 eV
 -alpha^2<p^4>/8 = -5.4245e-06 eV
```
